# Zeeman components of an alkali D2 line at arbitrary field: a program that tests the result

```python
"""Zeeman components of an alkali D2 line (S1/2 -> P3/2), nuclear spin 3/2.

Result under test: diagonalizing H/h = A I.J + H_Q + b (gJ Jz + gI Iz), with
b = muB*B/h, in both levels gives line positions and strengths at any field
that leaves J a good quantum number.
Components with |F' - F| = 2 vanish at B = 0, grow as B^2, peak, and fall as
the levels decouple.  Closed forms for these regimes are tested.
Symbols: A_G, A_E magnetic dipole constants (MHz), B_Q upper quadrupole
constant (MHz), fields in mT, q = m' - m, strength S = |<upper|d_q|lower>|^2,
normalized to sum to 1 over all upper states and q for each lower state.
"""
import numpy as np
from functools import lru_cache
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar
from sympy import Rational
from sympy.physics.wigner import wigner_3j, wigner_6j

I = 1.5
A_G, A_E, B_Q, G_I = 3000.0, 80.0, 10.0, -0.001
MU = physical_constants["Bohr magneton in Hz/T"][0] * 1e-9   # MHz per mT
G_S = -physical_constants["electron g factor"][0]
G_G, G_E = G_S, 2 / 3 + G_S / 3
DG, DE = G_G - G_I, G_E - G_I


def spin(j):
    """Jz and J+ with m running from j down to -j."""
    m = j - np.arange(int(2 * j) + 1)
    return np.diag(m), np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)


def level_matrices(j, a, quad, g):
    """Hyperfine matrix, Zeeman matrix per mT, and mF of each product state."""
    jz, jp = spin(j)
    iz, ip = spin(I)
    ij = np.kron(jz, iz) + 0.5 * (np.kron(jp, ip.T) + np.kron(jp.T, ip))
    one = np.eye(len(ij))
    h = a * ij
    if quad:
        top = 3 * ij @ ij + 1.5 * ij - I * (I + 1) * j * (j + 1) * one
        h = h + quad * top / (2 * I * (2 * I - 1) * j * (2 * j - 1))
    jz_full = np.kron(jz, np.eye(len(iz)))
    iz_full = np.kron(np.eye(len(jz)), iz)
    fz = jz_full + iz_full
    assert np.allclose(h @ fz, fz @ h)
    return h, MU * (g * jz_full + G_I * iz_full), np.rint(np.diag(fz)).astype(int)


def label_levels(h, m_f, j):
    """Diagonalize each mF block; energy order in a block gives the label F."""
    out = {}
    for m in range(m_f.min(), m_f.max() + 1):
        idx = np.flatnonzero(m_f == m)
        energy, vec = np.linalg.eigh(h[np.ix_(idx, idx)])
        first = max(abs(m), int(abs(I - j)))
        for k in range(len(idx)):
            full = np.zeros(len(h))
            full[idx] = vec[:, k]
            out[first + k, m] = (energy[k], full)
    return out


def components(low, up, dip):
    """{(F, m, F', q): (position in MHz, strength)} for all components."""
    out = {}
    for (f, m), (e, v) in low.items():
        for q in (-1, 0, 1):
            w = dip[q] @ v
            for f2 in range(4):
                if (f2, m + q) in up:
                    e2, v2 = up[f2, m + q]
                    out[f, m, f2, q] = (e2 - e, float(v2 @ w) ** 2)
    return out


# Electron dipole matrices: d_q turns |s, mS> into |L=1, q; mS>, which is then
# projected on J = 3/2 states made by repeated lowering of the stretched state.
lz, lp = spin(1.0)
sz, sp = spin(0.5)
lower = np.kron(lp.T, np.eye(2)) + np.kron(np.eye(3), sp.T)
states32 = [np.eye(6)[0]]
for _ in range(3):
    nxt = lower @ states32[-1]
    states32.append(nxt / np.linalg.norm(nxt))
states32 = np.array(states32)
D = {q: np.sqrt(0.5) * states32[:, 2 * (1 - q):2 * (1 - q) + 2] for q in (-1, 0, 1)}
DIP = {q: np.kron(D[q], np.eye(4)) for q in D}

HG, ZG, MG = level_matrices(0.5, A_G, 0.0, G_G)
HE, ZE, ME = level_matrices(1.5, A_E, B_Q, G_E)


def solve(field, scale=1.0):
    return (label_levels(HG + field * ZG, MG, 0.5),
            label_levels(scale * HE + field * ZE, ME, 1.5))


def spectrum(field, scale=1.0):
    return components(*solve(field, scale), DIP)


# Test: d_q is a vector operator, including all relative signs.
jp_up = spin(1.5)[1]
for q in (-1, 0, 1):
    right = np.sqrt(2 - q * (q + 1)) * D[q + 1] if q < 1 else 0 * D[1]
    assert np.allclose(jp_up @ D[q] - D[q] @ sp, right)


# Test: independent construction in the coupled |F, m> basis.
def rat(x):
    return Rational(int(round(2 * x)), 2)


@lru_cache(None)
def six_j(ja, fa, fb, jb):
    return float(wigner_6j(rat(ja), fa, rat(I), fb, rat(jb), 1))


def tensor(ja, fa, ma, q, jb, fb, mb, reduced):
    if ma != mb + q:
        return 0.0
    sign = (-1) ** (fa - ma + int(round(ja + I + fb + 1)))
    three = float(wigner_3j(fa, 1, fb, -ma, q, mb))
    return sign * three * np.sqrt((2 * fa + 1) * (2 * fb + 1)) * six_j(ja, fa, fb, jb) * reduced


def coupled_states(j):
    return [(f, m) for f in range(int(abs(I - j)), int(I + j) + 1)
            for m in range(-f, f + 1)]


def hyperfine_energy(j, f, a, quad):
    k = f * (f + 1) - I * (I + 1) - j * (j + 1)
    e = a * k / 2
    if quad:
        e += quad * (0.75 * k * (k + 1) - I * (I + 1) * j * (j + 1)) / (
            2 * I * (2 * I - 1) * j * (2 * j - 1))
    return e


def coupled_matrices(j, a, quad, g):
    st = coupled_states(j)
    red = np.sqrt(j * (j + 1) * (2 * j + 1))
    jz = np.array([[tensor(j, *s, 0, j, *t, red) for t in st] for s in st])
    m = np.array([s[1] for s in st])
    h = np.diag([hyperfine_energy(j, s[0], a, quad) for s in st])
    return h, MU * ((g - G_I) * jz + G_I * np.diag(m)), m


cg = coupled_matrices(0.5, A_G, 0.0, G_G)
ce = coupled_matrices(1.5, A_E, B_Q, G_E)
cdip = {q: np.array([[tensor(1.5, *s, q, 0.5, *t, np.sqrt(2)) for t in coupled_states(0.5)]
                     for s in coupled_states(1.5)]) for q in (-1, 0, 1)}
for field in (0.0, 30.0, 300.0):
    one = spectrum(field)
    two = components(label_levels(cg[0] + field * cg[1], cg[2], 0.5),
                     label_levels(ce[0] + field * ce[1], ce[2], 1.5), cdip)
    assert one.keys() == two.keys()
    for key in one:
        assert abs(one[key][0] - two[key][0]) < 1e-7
        assert abs(one[key][1] - two[key][1]) < 1e-10

zero = spectrum(0.0)
forbidden = [k for k in zero if abs(k[2] - k[0]) == 2]
assert len(forbidden) == 12 and max(zero[k][1] for k in forbidden) < 1e-20


# Test: ground energies and electron polarization against Breit-Rabi forms.
def p_plus(field, m):
    """Probability of mJ = +1/2 in the lower ground state of block m."""
    x = DG * MU * field / (2 * A_G)
    return 0.5 * (1 - (x + m / 2) / np.sqrt(1 + m * x + x * x))


for field in (5.0, 80.0, 700.0):
    low, up = solve(field)
    spec = components(low, up, DIP)
    x = DG * MU * field / (2 * A_G)
    for m in (-1, 0, 1):
        root = A_G * np.sqrt(1 + m * x + x * x)
        for f, sign in ((1, -1), (2, 1)):
            assert abs(low[f, m][0] - (-A_G / 4 + G_I * MU * field * m + sign * root)) < 1e-7
        assert abs(np.sum(low[1, m][1][:4] ** 2) - p_plus(field, m)) < 1e-10
        sigma = sum(s for k, (_, s) in spec.items() if k[:2] == (1, m) and k[3] == 1)
        assert abs(sigma - (1 / 6 + p_plus(field, m) / 3)) < 1e-10
    for f, m in low:
        assert abs(sum(s for k, (_, s) in spec.items() if k[:2] == (f, m)) - 1) < 1e-10

# Test: upper levels of equal mF never cross, so energy order is a valid label.
step, last = 0.1, 30.0
min_gap = np.inf
for field in np.arange(0, last + step / 2, step):
    h = HE + field * ZE
    for m in range(-2, 3):
        idx = np.flatnonzero(ME == m)
        min_gap = min(min_gap, np.diff(np.linalg.eigvalsh(h[np.ix_(idx, idx)])).min())
assert min_gap > 3 * DE * MU * step / 2
spread = np.ptp(np.linalg.eigvalsh(HE))
assert DE * MU * last > spread

# Test: weak-field law for all twelve forbidden components.
e_up = {f: hyperfine_energy(1.5, f, A_E, B_Q) for f in range(4)}
e_low = {f: hyperfine_energy(0.5, f, A_G, 0.0) for f in (1, 2)}


def jz_squared(j, f, m):
    """Squared element of Jz between F = f and F = f - 1."""
    return ((f * f - m * m) * (f * f - (j - I) ** 2) * ((j + I + 1) ** 2 - f * f)
            / (4 * f * f * (4 * f * f - 1)))


tiny = 1e-3
weak = spectrum(tiny)
for f, m, f2, q in forbidden:
    mid = 2 if f2 == 3 else 1
    k_squared = jz_squared(1.5, max(f2, mid), m + q) * zero[f, m, mid, q][1]
    bracket = DE / (e_up[f2] - e_up[mid]) + DG / (e_low[f] - e_low[3 - f])
    predicted = k_squared * (MU * tiny * bracket) ** 2
    assert abs(weak[f, m, f2, q][1] / predicted - 1) < 3e-3
HERO = (1, -1, 3, 1)
part_up = np.sqrt(0.3) / 4 * MU * DE / (3 * A_E + B_Q)
part_low = -np.sqrt(0.3) / 4 * MU * DG / (2 * A_G)
weak_slope = part_up + part_low
assert abs(weak[HERO][1] / (weak_slope * tiny) ** 2 - 1) < 3e-3

# Test: with a decoupled upper level the sigma+ 1->3' strength is P_plus/2;
# the remaining error is linear in the upper hyperfine constants.
for m in (-1, 0, 1):
    err = [spectrum(100.0, s)[1, m, 3, 1][1] - p_plus(100.0, m) / 2 for s in (0.1, 0.01)]
    assert abs(err[1]) < 1e-3 and abs(err[0] / err[1] / 10 - 1) < 0.05


# Test: strong-field 1/B^2 law for the sigma+ 1->3' components.
def strong_length(m):
    """|amplitude| times field, in mT, for sigma+ 1->3' in strong field."""
    mi = m + 0.5
    r = np.sqrt(I * (I + 1) - mi * (mi - 1))
    return abs(r / (2 * np.sqrt(2) * MU)
               * ((A_E + B_Q * (2 * mi - 1) / 6) / DE - A_G / DG))


huge = 1e5
strong = spectrum(huge)
for m in (-1, 0, 1):
    assert abs(strong[1, m, 3, 1][1] / (strong_length(m) / huge) ** 2 - 1) < 0.01
assert max(strong[k][1] for k in forbidden) < 1e-5

# Peaks of all forbidden components.
grid = np.logspace(-1, 4, 161)
scan = [spectrum(b) for b in grid]
peaks = {}
for key in forbidden:
    n = int(np.argmax([s[key][1] for s in scan]))
    assert 0 < n < len(grid) - 1
    best = minimize_scalar(lambda t: -spectrum(np.exp(t))[key][1],
                           bounds=(np.log(grid[n - 1]), np.log(grid[n + 1])),
                           method="bounded", options={"xatol": 1e-7})
    peaks[key] = (np.exp(best.x), -best.fun)

print(f"A_g, A_e, B_Q = {A_G:.0f}, {A_E:.0f}, {B_Q:.0f} MHz; g_I = {G_I}")
print(f"muB/h = {MU:.5f} MHz/mT; g_g = {G_G:.5f}; g_e = {G_E:.5f}")
print("ground E(F=1,2) at B=0, MHz:", *(f"{e_low[f]:.1f}" for f in (1, 2)))
print("upper E(F'=0..3) at B=0, MHz:", *(f"{e_up[f]:.1f}" for f in range(4)))
print(f"smallest upper gap, equal mF, 0-30 mT: {min_gap:.2f} MHz")
print(f"upper hyperfine spread {spread:.1f} MHz; bound holds above {spread / (DE * MU):.2f} mT")

show = 20.0
ig, ie = np.flatnonzero(MG == -1), np.flatnonzero(ME == 0)
print(f"ground block m=-1 at {show:.0f} mT, MHz (mJ=1/2,-1/2):")
for row in (HG + show * ZG)[np.ix_(ig, ig)]:
    print("  ", *(f"{v:10.3f}" for v in row))
print(f"upper block m'=0 at {show:.0f} mT, MHz (mJ=3/2..-3/2):")
for row in (HE + show * ZE)[np.ix_(ie, ie)]:
    print("  ", *(f"{v:9.3f}" for v in row))
for field in (0.0, show):
    low, up = solve(field)
    g, u = low[1, -1][1][ig], up[3, 0][1][ie]
    g, u = g * np.sign(g[0]), u * np.sign(u[0])
    paths = (u[0] * D[1][0, 0] * g[0], u[1] * D[1][1, 1] * g[1])
    assert abs(sum(paths) ** 2 - spectrum(field)[HERO][1]) < 1e-12
    print(f"B={field:.0f} mT: energies {low[1, -1][0]:.3f}, {up[3, 0][0]:.3f} MHz")
    print("   ground vector", *(f"{v:.5f}" for v in g))
    print("   upper vector ", *(f"{v:.5f}" for v in u))
    print(f"   path amplitudes {paths[0]:.5f}, {paths[1]:.5f}; sum {sum(paths):.5f}")

print("sigma+ from |1,-1>: B/mT, position of 3'/MHz, S to 0',1',2',3', P+/2")
for field in (0, 1, 5, 10, 20, 50, 100, 200, 500, 1000):
    s = spectrum(float(field))
    print(f"{field:5d} {s[HERO][0]:10.2f}", *(f"{s[1, -1, f, 1][1]:.5f}" for f in range(4)),
          f"{p_plus(field, -1) / 2:.5f}")
print(f"weak-field amplitude/B, 1/mT: upper {part_up:.6f}, ground {part_low:.6f}")
print(f"   sum {weak_slope:.6f} 1/mT; S at 1 mT by this law {weak_slope ** 2:.3e}")
print(f"strong field: S = (b0/B)^2 with b0 = {strong_length(-1):.3f} mT")
print("peaks of forbidden components: F m -> F' m', q, B/mT, S")
for (f, m, f2, q), (b, s) in peaks.items():
    print(f"  {f} {m:+d} -> {f2} {m + q:+d}  q={q:+d}  {b:8.2f}  {s:.5f}")
print("checks complete")
```

It prints:

```
A_g, A_e, B_Q = 3000, 80, 10 MHz; g_I = -0.001
muB/h = 13.99624 MHz/mT; g_g = 2.00232; g_e = 1.33411
ground E(F=1,2) at B=0, MHz: -3750.0 2250.0
upper E(F'=0..3) at B=0, MHz: -287.5 -217.5 -67.5 182.5
smallest upper gap, equal mF, 0-30 mT: 70.00 MHz
upper hyperfine spread 470.0 MHz; bound holds above 25.15 mT
ground block m=-1 at 20 mT, MHz (mJ=1/2,-1/2):
    -1969.331   2598.076
     2598.076    469.890
upper block m'=0 at 20 mT, MHz (mJ=3/2..-3/2):
     383.094   115.000     5.000     0.000
     115.000   169.365   160.000     5.000
       5.000   160.000  -204.365   115.000
       0.000     5.000   115.000  -738.094
B=0 mT: energies -3750.000, 182.500 MHz
   ground vector 0.86603 -0.50000
   upper vector  0.22361 0.67082 0.67082 0.22361
   path amplitudes 0.13693, -0.13693; sum 0.00000
B=20 mT: energies -3619.816, 441.513 MHz
   ground vector 0.84408 -0.53622
   upper vector  0.88717 0.44547 0.11963 0.01355
   path amplitudes 0.52951, -0.09752; sum 0.43199
sigma+ from |1,-1>: B/mT, position of 3'/MHz, S to 0',1',2',3', P+/2
    0    3932.50 0.16667 0.20833 0.04167 0.00000 0.37500
    1    3926.13 0.07516 0.27482 0.06599 0.00011 0.37412
    5    3913.84 0.00466 0.18285 0.22070 0.00549 0.37054
   10    3929.70 0.00065 0.06059 0.30824 0.04114 0.36593
   20    4061.33 0.00007 0.01374 0.20374 0.18662 0.35623
   50    4708.64 0.00000 0.00204 0.10273 0.27755 0.32349
  100    5981.77 0.00000 0.00061 0.09975 0.23925 0.25943
  200    9086.26 0.00000 0.00022 0.12880 0.12955 0.13786
  500   20673.37 0.00000 0.00005 0.16018 0.02236 0.02388
 1000   41375.15 0.00000 0.00001 0.16527 0.00486 0.00522
weak-field amplitude/B, 1/mT: upper 0.010235, ground -0.000640
   sum 0.009595 1/mT; S at 1 mT by this law 9.207e-05
strong field: S = (b0/B)^2 with b0 = 63.008 mT
peaks of forbidden components: F m -> F' m', q, B/mT, S
  1 -1 -> 3 -2  q=-1     61.58  0.07440
  1 -1 -> 3 -1  q=+0     57.59  0.16414
  1 -1 -> 3 +0  q=+1     49.90  0.27755
  2 -1 -> 0 +0  q=+1      2.62  0.00242
  1 +0 -> 3 -1  q=-1     11.86  0.00653
  1 +0 -> 3 +0  q=+0     12.63  0.02210
  1 +0 -> 3 +1  q=+1     49.99  0.14661
  2 +0 -> 0 +0  q=+0      5.56  0.00983
  1 +1 -> 3 +0  q=-1      7.94  0.00102
  1 +1 -> 3 +1  q=+0     11.73  0.00637
  1 +1 -> 3 +2  q=+1     49.40  0.06077
  2 +1 -> 0 +0  q=-1     38.73  0.06717
checks complete
```
